# Oxide thickness on silicon from photoemission intensity ratios at two angles: a program that tests the result

```python
"""
Overlayer thickness from a photoemission intensity ratio.

Result under test:  d = L cos(theta) ln(1 + R / R_inf)
  d      oxide thickness (nm)
  L      effective attenuation length in the oxide (nm)
  theta  emission angle from the surface normal
  R      oxide intensity / substrate intensity for the covered sample
  R_inf  thick-oxide intensity / clean-substrate intensity

The independent road integrates the local balance of electrons created and
lost in each thin layer, from the bottom of the sample up to the surface.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def thickness(ratio, ratio_inf, length, cosine):
    return length * cosine * np.log(1 + ratio / ratio_inf)


def thickness_two_angles(ratio_0, ratio_60, length):
    return length * np.log(ratio_60 / ratio_0 - 1)


def transport(incoming, source, length, cosine, depth):
    """Flux leaving a layer: gain source*du, loss flux*du/(length*cosine)."""
    solution = solve_ivp(
        lambda u, flux: source - flux / (length * cosine),
        (0.0, depth), [incoming], method="DOP853", rtol=1e-11, atol=1e-13)
    assert solution.success
    return solution.y[0, -1]


# Example inputs: rough sizes for L and R_inf, made-up round data for R.
L_OX = 3.5
R_INF = 0.9
ANGLES = (0.0, 60.0)
RATIOS = (0.70, 1.90)

# Auxiliary values used only by the transport simulation.
L_SI = 2.6
SOURCE_OX = 0.7
SOURCE_SI = 1.1


def references(cosine):
    thick_oxide = transport(0.0, SOURCE_OX, L_OX, cosine, 40 * L_OX)
    clean_silicon = transport(0.0, SOURCE_SI, L_SI, cosine, 40 * L_SI)
    return thick_oxide, clean_silicon


def covered_sample(depth, cosine, clean_silicon, substrate_length=L_OX):
    oxide = transport(0.0, SOURCE_OX, L_OX, cosine, depth)
    substrate = transport(clean_silicon, 0.0, substrate_length, cosine, depth)
    return oxide, substrate


# Test intensities, angle independence of R_inf, and recovered thickness.
expected_reference = SOURCE_OX * L_OX / (SOURCE_SI * L_SI)
largest_error = 0.0
for angle in (0.0, 35.0, 60.0):
    c = np.cos(np.radians(angle))
    thick, clean = references(c)
    assert abs(thick / clean - expected_reference) < 1e-8
    for true_d in (0.5, 2.0, 6.0):
        oxide, substrate = covered_sample(true_d, c, clean)
        passed = np.exp(-true_d / (L_OX * c))
        assert abs(oxide - SOURCE_OX * L_OX * c * (1 - passed)) < 1e-8
        assert abs(substrate - SOURCE_SI * L_SI * c * passed) < 1e-8
        found = thickness(oxide / substrate, thick / clean, L_OX, c)
        largest_error = max(largest_error, abs(found - true_d))
assert largest_error < 1e-6

# Test the two-angle formula, which is not told the reference ratio.
for true_d in (0.5, 2.0, 6.0):
    simulated = []
    for angle in ANGLES:
        c = np.cos(np.radians(angle))
        oxide, substrate = covered_sample(true_d, c, references(c)[1])
        simulated.append(oxide / substrate)
    assert abs(thickness_two_angles(*simulated, L_OX) - true_d) < 1e-6
    inferred = simulated[0] ** 2 / (simulated[1] - 2 * simulated[0])
    assert abs(inferred - expected_reference) < 1e-6

print(f"Oxide attenuation length: {L_OX:.1f} nm")
print(f"Reference ratio R_inf: {R_INF:.2f} (dimensionless)")
print(f"Largest thickness error in transport tests: {largest_error:.1e} nm")

# Worked example, checked by root search on the transport solution.
results = []
for angle, ratio in zip(ANGLES, RATIOS):
    c = np.cos(np.radians(angle))
    thick, clean = references(c)

    def mismatch(depth):
        oxide, substrate = covered_sample(depth, c, clean)
        return (oxide / thick) / (substrate / clean) - ratio / R_INF

    searched = brentq(mismatch, 0.01, 12.0, xtol=1e-10)
    d = thickness(ratio, R_INF, L_OX, c)
    assert abs(d - searched) < 1e-6
    results.append(d)
    print(f"Angle: {angle:.0f} degrees")
    print(f"  cosine: {c:.3f}")
    print(f"  intensity ratio R: {ratio:.2f}")
    print(f"  R/R_inf: {ratio / R_INF:.4f}")
    print(f"  logarithm ln(1+R/R_inf): {np.log(1 + ratio / R_INF):.4f}")
    print(f"  length times cosine: {L_OX * c:.3f} nm")
    print(f"  substrate transmission: {1 / (1 + ratio / R_INF):.4f}")
    print(f"  thickness: {d:.3f} nm = {d / BOHR_NM:.2f} bohr")
    print(f"  thickness from root search: {searched:.3f} nm")

print(f"Difference, 0 minus 60 degrees: {results[0] - results[1]:.3f} nm")
print(f"Mean of the two thicknesses: {np.mean(results):.3f} nm")
forgotten = thickness(RATIOS[1], R_INF, L_OX, 1.0)
print(f"False 60-degree value without cosine: {forgotten:.3f} nm")

# Two-angle check and inferred reference ratio.
d_pair = thickness_two_angles(*RATIOS, L_OX)
x = np.exp(d_pair / L_OX)
r_inf_pair = RATIOS[0] / (x - 1)
for angle, ratio in zip(ANGLES, RATIOS):
    c = np.cos(np.radians(angle))
    assert abs(thickness(ratio, r_inf_pair, L_OX, c) - d_pair) < 1e-10
print(f"Ratio R60/R0: {RATIOS[1] / RATIOS[0]:.4f}")
print(f"Two-angle value of x=exp(d/L): {x:.4f}")
print(f"Two-angle thickness: {d_pair:.3f} nm")
print(f"Two-angle R_inf: {r_inf_pair:.3f}")

# Sensitivity found by recomputing with changed inputs.
for angle, ratio, d in zip(ANGLES, RATIOS, results):
    c = np.cos(np.radians(angle))
    shift = thickness(ratio, 1.1 * R_INF, L_OX, c) - d
    assert shift < 0
    print(f"Shift at {angle:.0f} degrees for R_inf +10%: {shift:.3f} nm")
c60 = np.cos(np.radians(60.0))
single_shift = thickness(1.01 * RATIOS[1], R_INF, L_OX, c60) - results[1]
pair_shift = thickness_two_angles(RATIOS[0], 1.01 * RATIOS[1], L_OX) - d_pair
assert pair_shift > single_shift > 0
print(f"Single-angle shift for R60 +1%: {single_shift:.3f} nm")
print(f"Two-angle shift for R60 +1%: {pair_shift:.3f} nm")

# Effect of slightly different attenuation lengths for the two lines.
LINE_SHIFT_EV = 4.0
KINETIC_EV = 1400.0
TRUE_D = 2.0
thick, clean = references(c60)
longer = L_OX * (1 + LINE_SHIFT_EV / KINETIC_EV)
oxide, substrate = covered_sample(TRUE_D, c60, clean, longer)
apparent = thickness(oxide / substrate, thick / clean, L_OX, c60)
assert abs(apparent - TRUE_D) < 0.01
print(f"Line separation (rough): {LINE_SHIFT_EV:.0f} eV")
print(f"Kinetic energy (rough): {KINETIC_EV:.0f} eV")
print(f"True thickness in one-length test: {TRUE_D:.1f} nm")
print(f"Error at 60 degrees from using one length: {apparent - TRUE_D:.4f} nm")

print("done: every assertion held")
```

Running it gives:

```
Oxide attenuation length: 3.5 nm
Reference ratio R_inf: 0.90 (dimensionless)
Largest thickness error in transport tests: 1.9e-11 nm
Angle: 0 degrees
  cosine: 1.000
  intensity ratio R: 0.70
  R/R_inf: 0.7778
  logarithm ln(1+R/R_inf): 0.5754
  length times cosine: 3.500 nm
  substrate transmission: 0.5625
  thickness: 2.014 nm = 38.05 bohr
  thickness from root search: 2.014 nm
Angle: 60 degrees
  cosine: 0.500
  intensity ratio R: 1.90
  R/R_inf: 2.1111
  logarithm ln(1+R/R_inf): 1.1350
  length times cosine: 1.750 nm
  substrate transmission: 0.3214
  thickness: 1.986 nm = 37.53 bohr
  thickness from root search: 1.986 nm
Difference, 0 minus 60 degrees: 0.028 nm
Mean of the two thicknesses: 2.000 nm
False 60-degree value without cosine: 3.972 nm
Ratio R60/R0: 2.7143
Two-angle value of x=exp(d/L): 1.7143
Two-angle thickness: 1.886 nm
Two-angle R_inf: 0.980
Shift at 0 degrees for R_inf +10%: -0.142 nm
Shift at 60 degrees for R_inf +10%: -0.111 nm
Single-angle shift for R60 +1%: 0.012 nm
Two-angle shift for R60 +1%: 0.055 nm
Line separation (rough): 4 eV
Kinetic energy (rough): 1400 eV
True thickness in one-length test: 2.0 nm
Error at 60 degrees from using one length: -0.0039 nm
done: every assertion held
```
